# Can a static voltage choose between up and down magnetization?

## Question

I am trying to understand voltage-controlled magnetic memory. The free layer is a thin CoFeB disk on MgO, with its magnetization pointing up or down. A voltage across the oxide changes the perpendicular anisotropy, and voltage pulses are said to switch the bit.

An electric field has a direction. If I put the field along \(+z\), it should favour one magnetization, and if I reverse the voltage it should favour the other. So could I write "up" with \(+1.5\) V and "down" with \(-1.5\) V, simply by holding the voltage until the magnet settles, with no magnetic field and no current? If not, what does the voltage do, and how can a pulse switch anything? Does a ferroelectric or magnetoelectric material change the answer?

## Answer

Holding the voltage will not write a chosen direction. The voltage can lower the barrier between up and down, but it cannot tilt the two wells against each other. A tilt needs something that is odd under time reversal, such as a magnetic field or magnetic order that stays fixed while your bit reverses.

**Why the direction of E does not help**

Time reversal \(T\) leaves positions alone and reverses momenta and spins:

\[
\mathbf r\to\mathbf r,\qquad \mathbf p\to-\mathbf p,\qquad \mathbf S\to-\mathbf S .
\]

Take the whole magnet, electrons and nuclei, in a static electric field. The kinetic energy is quadratic in \(\mathbf p\). The Coulomb energy and the field term \(e\mathbf E\cdot\mathbf r\) contain positions alone. Spin-orbit coupling has the form \(\mathbf S\cdot(\nabla V\times\mathbf p)\), in which two signs change and cancel. Interactions between moments inside the magnet contain products of two odd quantities. Therefore

\[
T H(\mathbf E)T^{-1}=H(\mathbf E),\qquad T\mathbf M T^{-1}=-\mathbf M ,
\]

where \(\mathbf M=-\mu_B(\mathbf L+2\mathbf S)\) is the electron moment, with \(\mathbf L,\mathbf S\) in units of \(\hbar\). The field is a vector, but it does not change sign under the operation that exchanges up and down.

To include temperature, describe a magnetized state by \(\rho=\sum_i p_i|\psi_i\rangle\langle\psi_i|\) with orthonormal \(\psi_i\), and build \(\rho'\) from the states \(T\psi_i\) with the same \(p_i\). Since \(T\) is antiunitary, any Hermitian operator \(O\) obeys

\[
\langle T\psi|O|T\psi\rangle=\langle\psi|T^{-1}OT|\psi\rangle^*=\langle\psi|T^{-1}OT|\psi\rangle ,
\]

the last step because the expectation value is real. With \(O=H\) the energies agree; with \(O=\mathbf M\) the moments are opposite. The \(T\psi_i\) are still orthonormal, so the entropy \(-k\sum_i p_i\ln p_i\) is also the same. Now define \(F(\mathbf m,\mathbf E)\) as the lowest value of \(\langle H\rangle-\Theta S_{\rm ent}\) among states whose mean moment has a fixed length, that of the magnetized disk, and points along the unit vector \(\mathbf m\). Here \(\Theta\) is the temperature and \(S_{\rm ent}\) the entropy. Fixing the length excludes nearly unmagnetized mixtures of up and down, which would otherwise be allowed for every direction. Reversal keeps the length and pairs every candidate for \(\mathbf m\) with one for \(-\mathbf m\), so

\[
F(\mathbf m,\mathbf E)=F(-\mathbf m,\mathbf E).
\]

The conditions are equilibrium, no magnetic field, no steady current, and no outside moments held fixed. The two states compared are related by a complete reversal: every spin and orbital current in the system reverses.

This does not say that each quantum level is doubly degenerate. If a level is nondegenerate, \(T\psi\) is \(\psi\) up to a phase, so its moment equals minus itself and vanishes. For an odd number of electrons \(T^2=-1\). If \(T\psi=c\psi\), then \(T^2\psi=c^*T\psi=|c|^2\psi\), which cannot equal \(-\psi\). The levels then do come in pairs.

**A small quantum system**

Consider three electrons in an s-p shell with these model parameters:

- Levels \(s,p_x,p_y,p_z\) at \(-0.3,0,0.06,0.12\) eV, with an \(s\)-\(p_y\) mixing of 0.1 eV that breaks inversion.
- Spin-orbit coupling 0.03 eV, Hund term \(-0.05\,\mathbf S^2\) eV, and \(s\)-\(p\) dipole length 0.05 nm.
- A field of 0.6 V/nm along \((1,2,2)/3\).

Diagonalization shows that the field does act on the magnetism. The moment of the lowest doublet along \(z\) changes from \(\pm0.633\) to \(\pm0.674\,\mu_B\). Yet the doublet splitting stays below \(10^{-11}\) eV, which is numerical zero here. Adding 1 T along \(z\) splits it by

\[
2\mu_BB\,(0.674)=2(0.0579\ \text{meV})(0.674)=0.078\ \text{meV}.
\]

An exchange field of 20 meV from a neighbour whose moment is held fixed splits it by 19 meV. If the exchange field is reversed too, the original energies return with the opposite moment. That is the difference between reversing the bit and reversing everything.

**What the voltage does to your disk**

Let \(x=m_z\), and let \(A\) be the area of the disk. For uniform magnetization and uniaxial anisotropy,

\[
U(x)=(K_s-\xi E)A(1-x^2)-\mu B_zx .
\]

Here \(K_s\) is the net areal anisotropy, including the shape contribution, and \(\xi\) is the voltage coefficient. I take positive \(E\) as the polarity that lowers the barrier. The field multiplies \(x^2\), not \(x\). In this linear model, reversing the voltage raises the barrier instead of selecting the other state.

Take a diameter of 70 nm, free-layer thickness 1.1 nm, magnetization 1.0 MA/m, \(K_s=0.07\) mJ/m², \(\xi=100\) fJ/(V m), and 300 K. With 1.5 V across 2.5 nm of MgO, \(E=0.6\) V/nm \(=6\) MV/cm. The anisotropy change is

\[
\xi E=(100\times10^{-15})(6\times10^8)\ \text{J/m}^2=0.06\ \text{mJ/m}^2 ,
\]

which leaves 0.01 mJ/m². With \(A=3.85\times10^{-15}\) m², the barrier falls from 1.68 to 0.24 eV. Its ratio to \(kT\), called \(\sigma\), falls from 65 to 9.3. At \(B_z=0\) both wells still have the same depth and shape, so their equilibrium populations are one half each.

A perpendicular field supplies the tilt. Put \(h=\mu B_z/kT\). Equal intervals of \(x\) cover equal areas of the sphere, so

\[
\frac{P_\uparrow}{P_\downarrow}=
\frac{\int_0^1e^{\sigma x^2+hx}dx}{\int_0^1e^{\sigma x^2-hx}dx}.
\]

For a high barrier the integrals come from near \(x=1\). Setting \(x=1-u\) and dropping \(u^2\), the upper exponent is \(\sigma+h-(2\sigma+h)u\), and its integral is \(e^{\sigma+h}/(2\sigma+h)\). The lower one follows by \(h\to-h\). Hence, for \(\sigma\gg1\) and \(|h|\) well below \(2\sigma\),

\[
\ln\frac{P_\uparrow}{P_\downarrow}\simeq2h-\ln\frac{2\sigma+h}{2\sigma-h}.
\]

The first term is the energy difference. The second is a correction because the favoured well is narrower. The moment is \(\mu=4.23\times10^{-18}\) A m², so 1 mT gives \(h=1.02\) and log-odds of 1.93. The full integrals give 1.92, or an up probability of 0.87. An error of one in a thousand needs 3.6 mT, if the populations equilibrate with the voltage on.

**A held voltage erases the bit**

The time to forget follows from the damped motion. With damping \(\alpha\), gyromagnetic ratio \(\gamma\), and a possible spin torque \(a\) from a polarizer along \(z\), write

\[
\dot{\mathbf m}=\boldsymbol\tau+\alpha\,\mathbf m\times\dot{\mathbf m},\qquad
\boldsymbol\tau=-\gamma\mathbf m\times\mathbf B-\gamma a\,\mathbf m\times(\mathbf m\times\hat{\mathbf z}).
\]

Taking \(\mathbf m\times\) of this equation and using \(\mathbf m\cdot\dot{\mathbf m}=0\) gives \(\mathbf m\times\dot{\mathbf m}=\mathbf m\times\boldsymbol\tau-\alpha\dot{\mathbf m}\). Substitution yields \((1+\alpha^2)\dot{\mathbf m}=\boldsymbol\tau+\alpha\mathbf m\times\boldsymbol\tau\). For \(\mathbf B=B\hat{\mathbf z}\), use \(-\mathbf m\times(\mathbf m\times\hat{\mathbf z})=\hat{\mathbf z}-x\mathbf m\), whose \(z\) component is \(1-x^2\). The triple product in \(\alpha\mathbf m\times\boldsymbol\tau\) reduces to \(\gamma\alpha a\,\mathbf m\times\hat{\mathbf z}\), which has no \(z\) component. Thus

\[
\dot x=\frac{\gamma(1-x^2)}{1+\alpha^2}(\alpha B+a).
\]

First set \(a=0\) and \(B_z=0\). The anisotropy field is \(B=-U'(x)/\mu=2\sigma kTx/\mu\). Thermal noise adds diffusion, so the probability current is \(\dot xW-D(1-x^2)W'\). It must vanish for \(W\propto e^{-U/kT}\), which fixes

\[
D=\frac{\alpha\gamma kT}{\mu(1+\alpha^2)}=\frac1{2\tau_N}.
\]

Let \(t(x)\) be the mean time to reach the barrier top \(x=0\) from \(x>0\). In a short time \(dt\), the mean remaining time must fall by \(dt\). Averaging over drift and diffusion gives

\[
D\left[\big((1-x^2)t'\big)'+2\sigma x(1-x^2)t'\right]=-1 .
\]

Multiplication by \(e^{\sigma x^2}\) turns the bracket into a total derivative. Integrating from \(x\) to the pole, where \((1-x^2)t'\) vanishes, and then from 0 to 1 with \(t(0)=0\), gives

\[
\tau\equiv t(1)=2\tau_N\int_0^1dx\,\frac{e^{-\sigma x^2}}{1-x^2}\int_x^1e^{\sigma y^2}dy .
\]

At the top the magnet goes either way with probability one half, so each well empties into the other at a rate \(1/(2\tau)\). The population difference decays at twice that rate, \(1/\tau\). This assumes a high barrier, so that the magnet settles within a well much faster than it escapes.

For \(\alpha=0.01\), \(\tau_N=290\) ns and the memory time with voltage is 112 μs. The slowest mode of the full diffusion equation agrees, at 112 μs. Holding 1.5 V for several times this long gives a random bit. At 0 V the same formula gives about \(9\times10^{18}\) s. That number shows the exponential effect of the barrier and is not a lifetime forecast for a real device.

**Why a pulse can switch it**

A timed pulse uses motion, not a preferred final state. Add an in-plane field \(B_x=30\) mT. The perpendicular anisotropy field \(B_k\) is 127 mT without voltage and 18 mT with it. Before the pulse, \(\mathbf m\) rests at \(m_x=30/127=0.24\), close to up or down. The in-plane field has a price: it multiplies the 0 V barrier by \((1-B_x/B_k)^2\), which lowers it from 65 to 38 \(kT\) for as long as the field is present. With the voltage on, it precesses about a field dominated by \(B_x\).

The undamped motion conserves \(\tfrac12B_kx^2+B_xm_x\). Its initial value is \(\tfrac12(18.2)(0.944)+30(0.236)=15.7\) mT. Reaching the equator therefore requires \(m_x=15.7/30=0.52\), which is possible. With damping included but thermal noise left out, a pulse of 0.66 ns followed by 20 ns at 0 V takes up to \(m_z=-0.97\) and down to \(m_z=+0.97\). Doubling the pulse returns up to up.

The pulse therefore toggles. A mirror reflection that reverses positions along the direction of \(B_x\) acts on magnetic moments as a rotation by \(\pi\) about that direction. It exchanges up and down but leaves \(B_x\), the electric field and the anisotropy axis unchanged, so the two starting states have mirror-image histories in \(m_z\). To write a chosen value this way, you must read the bit first and pulse if it is wrong.

The in-plane field breaks time reversal, yet this rotation keeps the up and down wells equal. A magnetic field must also have the right direction to select a state. If you hold the voltage in this setup, the energy divided by \(\mu\) is lowest, at given \(x\), for

\[
u(x)=-\tfrac12B_kx^2-B_x\sqrt{1-x^2},\qquad
u'(x)=x\left(\frac{B_x}{\sqrt{1-x^2}}-B_k\right).
\]

Since \(B_x>B_k\), the minimum is at \(x=0\): the magnet settles around the plane, with some thermal scatter in \(m_z\), and keeps no record of up or down. The equilibrium theorem does not cover arbitrary time-dependent voltages. Time reversal also reverses the order of a pulse sequence, so each protocol needs its own analysis.

**Leakage is a different agent**

A junction has a reference layer with fixed magnetization, and leakage current through it carries spin. Each electron delivers angular momentum \(\eta\hbar/2\), where \(\eta\) is an efficiency. The free layer has angular momentum \(\mu/\gamma\), so \(a=\hbar\eta I/(2e\mu)\). The equation for \(\dot x\) shows that this torque acts on \(x\) like a perpendicular field \(a/\alpha\), enlarged by the small damping.

For \(\eta=0.6\) and a rough resistance-area product of \(10^6\) Ω μm², the current is 5.8 nA and the equivalent field is 0.027 mT. The favoured state then has probability 0.513, if the current leaves the thermal noise unchanged. With everything else fixed, log-odds of 1 are reached at \(5\times10^4\) Ω μm². A leakier "voltage-written" bit may really be selected by current. The polarity of the current decides which state is favoured, but in this disk the reversed voltage also raises the barrier, so a weak reversed current would not write the other state in any practical time.

**Ferroelectrics and magnetoelectrics**

Electric polarization \(\mathbf P\) is even under time reversal, just like \(\mathbf E\). A ferroelectric can hold the anisotropy change after the voltage is removed, but by itself its polarization does not select \(\mathbf m\) over \(-\mathbf m\).

A magnetoelectric antiferromagnet has a second magnetic variable. In a mean-field model, let its sublattice moments be \(a_1\) and \(a_2\), as fractions of the full moment. The exchange within a sublattice is \(K\), the antiferromagnetic exchange between them is \(J\), and the electric field shifts \(K\) by \(\pm\delta\), with \(\delta\propto E\). With \(\beta=1/kT\),

\[
a_1=\tanh\beta[(K+\delta)a_1-Ja_2],\qquad
a_2=\tanh\beta[(K-\delta)a_2-Ja_1].
\]

At \(\delta=0\), \(a_1=-a_2=L\). For small \(\delta\), set \(a_1=L+M\) and \(a_2=-L+M\). Both arguments change by \(\beta[(K-J)M+\delta L]\), and the slope of the tanh is \(1-L^2\), so

\[
M=\frac{\beta\delta L(1-L^2)}{1-\beta(1-L^2)(K-J)} .
\]

Now the sign of \(E\) does select the sign of \(M\), provided \(L\) is held fixed. Reversing \(L\) and \(M\) together still costs nothing. For \(K=10\), \(J=25\) and \(\delta=0.1\) meV at 300 K, \(L=0.79\) and \(M=9.5\times10^{-4}\).

To select \(L\) itself, combine \(E\) with a magnetic field. Let \(h_e\) be the Zeeman energy of one full site moment. The free energy per pair changes by \(-2h_eM\) for \(+L\) and by \(+2h_eM\) for \(-L\), apart from a common part, so to leading order

\[
F(+L)-F(-L)=-4h_eM .
\]

With \(1\,\mu_B\) per site and 1 T this is \(-0.22\) μeV. About \(1.2\times10^6\) pairs must reverse together for a preference of \(10kT\). The magnetic field alone does not select \(L\) in this model, because at \(\delta=0\) exchanging the two equivalent sublattices turns \(+L\) into \(-L\).

**How close is the example to a real junction?**

The disk parameters are rough CoFeB/MgO values. The voltage coefficient is towards the high end, and the oxide is made thick to suppress leakage. The field is 0.6 of a rough 10 MV/cm breakdown field. At 358 K, with the anisotropy held fixed, the barrier with voltage drops from 9.3 to 7.8 \(kT\). In a real film the anisotropy also changes with temperature. The 0.01 mJ/m² left with the voltage on is a small difference between much larger interface and shape terms, so modest heating can remove the barrier altogether. So can a voltage coefficient 17% larger than assumed. The magnet then prefers the plane. Uniform reversal is also uncertain. For an exchange stiffness of 15 pJ/m, a full domain wall across the disk at 0 V would cost about 73 \(kT\). The disk is little wider than the wall and cuts off its tails, which lowers this cost, so the actual barrier can lie somewhat below the uniform value of 65 \(kT\).

These corrections can change the switching times greatly, or remove the barrier, but they do not break the symmetry between up and down. The assumption to check first is the absence of a perpendicular field. An uncompensated stray field of 1 mT from the reference layer would move the equilibrium up probability from 0.50 to 0.87 with the voltage on. If a device settles into a chosen state under a steady voltage, look for that stray field, an exchange bias, an exchange coupling to the reference layer or other fixed magnetic order, or a spin-polarized current. A coupling to fixed moments can itself depend on the voltage, and then the polarity can select the state; the disk model above leaves such a coupling out. The numerical output below lists the main values used here.

## Calculated quantities

```
-- Three-electron s-p shell (model) --
Moment of doublet at E=0, plus or minus: 0.6328 mu_B
Moment of doublet with E, plus or minus: 0.6737 mu_B
Doublet splitting with E alone below 1e-11 eV: True
Doublet splitting with E and 1 T: 0.07799 meV
Splitting with fixed 20 meV exchange field: 19.25 meV
Anisotropy E(x)-E(z), no field: 0.5185 meV
Anisotropy E(x)-E(z), with field: 0.4236 meV
-- CoFeB/MgO free layer, rough typical parameters --
Diameter: 70 nm
Free-layer thickness: 1.1 nm
MgO thickness: 2.5 nm
Magnetization: 1 MA/m
Net areal anisotropy at 0 V: 0.07 mJ/m2
Voltage coefficient xi: 100 fJ/(V m)
Voltage: 1.5 V
Temperature: 300 K
Damping alpha: 0.01
Electric field: 6 MV/cm
Net areal anisotropy with voltage: 0.01 mJ/m2
Magnetic moment: 4.233 1e-18 A m2
Barrier at 0 V: 1.681 eV
Barrier with voltage: 0.2402 eV
Barrier/kT at 0 V: 65.04
Barrier/kT with voltage: 9.291
Diffusion time tau_N: 290.2 ns
Memory time at 0 V (macrospin): 8.79e+18 s
Memory time with voltage: 112 us
Memory time from slowest mode: 111.9 us
Up probability, voltage and 1 mT: 0.8716
Log-odds at 1 mT, quadrature: 1.916
Log-odds at 1 mT, formula: 1.934
Bias field for error 0.001: 3.616 mT
In-plane field for pulse: 30 mT
Anisotropy field at 0 V: 127.3 mT
Anisotropy field with voltage: 18.18 mT
Half-turn pulse: 0.6625 ns
Final m_z from up, one pulse length: -0.9719
Final m_z from down, one pulse length: 0.9719
Final m_z from up, double length: 0.972
-- Size of neglected effects --
Field/rough breakdown field (10 MV/cm): 0.6
Resistance-area product (rough): 1e+06 ohm um2
Spin-torque efficiency eta: 0.6
Leakage current: 5.773 nA
Equivalent bias field of leakage: 0.02693 mT
Favoured-state probability from leakage: 0.5129
RA at which leakage log-odds reach 1: 5.159e+04 ohm um2
Domain-wall barrier/kT at 0 V (A=15 pJ/m): 72.65
Barrier/kT with voltage at 358 K: 7.786
-- Antiferromagnet model: K=10, J=25, shift=0.1 meV; 300 K --
Sublattice order L: 0.7886
Mean moment M for +L, fraction of full moment: 0.000946
Same from linear formula: 0.000946
F(+L)-F(-L) with E and 1 T, per pair: -0.219 ueV
Pairs needed for a 10 kT preference: 1.18e+06
```
